# Displacement current, charge conservation and voltage-shift invariance in ac transport: a program that tests the result

```python
"""
Result under test: ac particle currents into a conductor do not sum to zero,
but particle plus displacement currents do when the internal potential is
self-consistent; the same admittance is then blind to a common voltage shift.

Model: one level with n_flavour equivalent flavours, wide-band contacts L, R
and a gate g. Atomic-style units with hbar = e = 1, energies in eV,
capacitances in e/V, time factor exp(-i*omega*t).
  widths      : tunnelling widths Gamma_L, Gamma_R; share = widths / total
  offset      : Fermi energy minus level energy
  Pi          : number response of the level to a potential energy common
                to both contacts
  cap         : capacitances between the level and L, R, g
  Y[a, b]     : current into electrode a per potential on electrode b
Electron currents per electron potential energy equal electrical current
per voltage, because both signs change.
"""
import numpy as np
from scipy import constants as sc


def number_response(freq, offset, width, flavours):
    """Zero-temperature Pi; freq may lie in the upper half-plane."""
    ratio = (offset**2 + width**2 / 4) / (offset**2 - (freq + 0.5j * width)**2)
    return flavours * width * np.log(ratio) / (
        2 * np.pi * freq * (freq + 1j * width))


def thermal_response(freq, offset, width, flavours, kT):
    """Average of Pi over the thermal spread of the Fermi edge."""
    y = np.linspace(-40, 40, 4001)
    weight = 1 / (4 * np.cosh(y / 2)**2)
    values = number_response(freq, offset + kT * y, width, flavours)
    return np.sum(weight * values) * (y[1] - y[0])


def current_parts(Pi, freq, width, share, cap, w_level, w_field):
    """Particle and displacement matrices for given potential weights.
    w_level: potential felt by electrons; w_field: electrostatic potential."""
    one = np.eye(3)
    particle = Pi * width * (np.diag(share) - np.outer(share, share))
    particle = particle - 1j * freq * Pi * share[:, None] * (one - w_level)
    displacement = -1j * freq * cap[:, None] * (one - w_field)
    return particle, displacement


def closed_admittance(Pi, freq, width, share, cap):
    A = Pi * share + cap
    return (Pi * width * (np.diag(share) - np.outer(share, share))
            - 1j * freq * (np.diag(A) - np.outer(A, A) / A.sum()))


# ---------------- Test 1: Kubo response of a finite Hamiltonian ------------
def kubo_test():
    half_band, n_lead, kT = 50.0, 500, 0.15
    offset, freq = 0.3, 0.4 + 0.5j
    share = np.array([0.6, 0.4])          # total width is 1 here
    step = 2 * half_band / n_lead
    levels = -half_band + step * (np.arange(n_lead) + 0.5)
    size = 2 * n_lead + 1
    H = np.diag(np.concatenate([levels, levels, [-offset]]))
    blocks = [slice(0, n_lead), slice(n_lead, 2 * n_lead),
              slice(2 * n_lead, size)]
    for a in range(2):
        H[blocks[a], -1] = H[-1, blocks[a]] = np.sqrt(
            share[a] * step / (2 * np.pi))
    energy, vec = np.linalg.eigh(H)
    fermi = 0.5 * (1 - np.tanh(energy / (2 * kT)))
    kernel = (fermi[:, None] - fermi) / (freq + energy[:, None] - energy)
    number = [vec[b].T @ vec[b] for b in blocks]
    chi = np.array([[np.sum(A * kernel * B) for B in number] for A in number])
    measured = np.vstack([1j * freq * chi[:2], chi[2:]])
    Pi = thermal_response(freq, offset, 1.0, 1, kT)
    expected = np.zeros((3, 3), complex)
    expected[:2, :2] = Pi * (np.diag(share) - np.outer(share, share)
                             - 1j * freq * np.diag(share))
    expected[:2, 2] = 1j * freq * share * Pi
    expected[2] = [share[0] * Pi, share[1] * Pi, -Pi]
    error = np.max(abs(measured - expected)) / np.max(abs(expected))
    # finite half-band of 50 widths leaves errors of order one percent
    assert error < 0.02, error
    return error


kubo_error = kubo_test()

# ---------------- Worked example: inputs -----------------------------------
n_flavour = 4
widths = np.array([1.2e-3, 0.8e-3])       # eV
width = widths.sum()
share = np.append(widths / width, 0.0)
offset = 0.5e-3                           # eV
omega = 1.0e-4                            # eV
cap = np.array([40.0, 60.0, 700.0])       # e/V
amplitude = 1.0e-5                        # eV, drive in the time-domain runs
length_A, height_A, radius_A = 3000.0, 60.0, 10.0
permittivity, velocity, temperature = 16.0, 8.0e5, 1.0

Pi = number_response(omega, offset, width, n_flavour)
w_self = (Pi * share + cap) / (Pi + cap.sum())
w_zero = np.zeros(3)
bare, _ = current_parts(Pi, omega, width, share, cap, w_zero, w_zero)
particle, displacement = current_parts(
    Pi, omega, width, share, cap, w_self, w_self)
Y = closed_admittance(Pi, omega, width, share, cap)
scale = np.max(abs(Y))
assert np.allclose(Y, particle + displacement, atol=1e-10 * scale)


# ---------------- Test 2: real-time propagation ----------------------------
def propagate(pattern, screened):
    """Drive electrodes by pattern*amplitude*sin(omega t); return response
    components per unit drive: particle L and R, number, u, total L, R, g."""
    nodes, weights = np.polynomial.legendre.leggauss(200)
    theta = np.pi / 4 * (nodes + 1)
    E = -width * np.tan(theta)            # occupied energies below Fermi edge
    wE = np.pi / 4 * weights * width / np.cos(theta)**2
    source = np.sqrt(widths / (2 * np.pi))[:, None]
    b = source / (E + offset + 0.5j * width)
    per_period, start = 2500, 1000
    h = 2 * np.pi / omega / per_period
    total_steps = start + per_period + 2
    times = h * np.arange(total_steps)
    volts = amplitude * np.outer(np.sin(omega * times), pattern)
    mids = amplitude * np.outer(np.sin(omega * (times + h / 2)), pattern)
    N = np.zeros(total_steps)
    J = np.zeros((total_steps, 2))
    U = np.zeros(total_steps)
    N_static = n_flavour * np.sum(wE * abs(b)**2)
    for k in range(total_steps):
        N[k] = n_flavour * np.sum(wE * (b.real**2 + b.imag**2))
        injected = -2 * n_flavour * source[:, 0] * (b.imag @ wE)
        J[k] = injected - widths * N[k]
        if screened:
            U[k] = (N[k] - N_static + volts[k] @ cap) / cap.sum()
        u_mid = 1.5 * U[k] - 0.5 * U[max(k - 1, 0)]
        detuning = -offset + u_mid - mids[k, :2, None] - E
        rate = -1j * detuning - width / 2
        growth = np.exp(rate * h)
        b = growth * b + (growth - 1) / rate * (-1j * source)
    surface = cap * (volts - U[:, None])
    total = np.gradient(surface, h, axis=0)
    total[:, :2] += J
    window = slice(start, start + per_period)
    phase = np.exp(1j * omega * times[window]) * 2 / per_period
    series = np.column_stack([J, N, U, total])[window]
    return phase @ series / (1j * amplitude)


runs = np.array([propagate(row, True) for row in np.eye(3)])
Y_time = runs[:, 4:].T
time_error = np.max(abs(Y_time - Y)) / scale
# finite time step and energy quadrature set this tolerance
assert time_error < 3e-3, time_error
assert np.max(abs(Y_time.sum(axis=0))) < 3e-3 * scale
assert np.max(abs(Y_time.sum(axis=1))) < 3e-3 * scale
assert np.allclose(runs[:, 3], w_self, atol=3e-3)
assert np.allclose(runs[:, :2].T, particle[:2], atol=3e-3 * scale)

frozen = np.array([propagate(row, False) for row in np.eye(3)[:2]])
assert np.allclose(frozen[:, :2].T, bare[:2, :2], atol=3e-3 * scale)
storage = -1j * omega * frozen[:, 2]
assert np.allclose(frozen[:, :2].sum(axis=1), storage, atol=3e-3 * scale)
assert np.min(abs(storage)) > 0.03 * scale      # the imbalance is real

# ---------------- Test 3: which ingredient restores which property ---------
def defects(w):
    matrix = sum(current_parts(Pi, omega, width, share, cap, w, w))
    return (np.max(abs(matrix.sum(axis=0))) / scale,
            np.max(abs(matrix.sum(axis=1))) / scale)


defect_zero = defects(w_zero)
defect_mean = defects(np.full(3, 1 / 3))
defect_self = defects(w_self)
assert min(defect_zero) > 0.01
assert defect_mean[0] > 0.01 and defect_mean[1] < 1e-10
assert max(defect_self) < 1e-10

tiny = cap * 1e-6                              # neutral limit
w_tiny = (Pi * share + tiny) / (Pi + tiny.sum())
neutral, _ = current_parts(Pi, omega, width, share, tiny, w_tiny, w_tiny)
assert np.max(abs(neutral.sum(axis=0))) < 1e-5 * scale

C_mu = cap[2] * (cap[0] + cap[1] + Pi) / (cap.sum() + Pi)
assert abs(Y_time[2, 2] + 1j * omega * C_mu) < 3e-3 * scale

slow = omega * 1e-5
Pi_slow = number_response(slow, offset, width, n_flavour)
Y_slow = closed_admittance(Pi_slow, slow, width, share, cap)
amplitude_LR = np.sqrt(widths.prod()) / (offset + 0.5j * width)
transmission = abs(amplitude_LR)**2
assert abs(-Y_slow[0, 1] * 2 * np.pi / (n_flavour * transmission) - 1) < 1e-4

# ---------------- Size of neglected effects --------------------------------
kT = sc.k * temperature / sc.e
Pi_warm = thermal_response(omega, offset, width, n_flavour, kT)
Y_warm = closed_admittance(Pi_warm, omega, width, share, cap)
warm_change = np.max(abs(Y_warm - Y)) / scale

spacing = sc.h * velocity / (2 * length_A * sc.angstrom) / sc.e
index = np.arange(-2000, 2001)
lorentz = 1 / ((offset + index * spacing)**2 + width**2 / 4)
neighbour = lorentz.sum() / lorentz[2000] - 1

# Remove each flavour's repulsion from itself, keep the true field potential.
# The change is small only against max|Y|, which is dc-sized. For a drive on L
# the particle sum changes by 16% and the gate current by 14%; the real part
# of C_mu goes from 430 to 486 e/V.
kappa = 1 - 1 / n_flavour
stored = Pi * (share - cap / cap.sum()) / (1 + kappa * Pi / cap.sum())
w_level = (cap + kappa * stored) / cap.sum()
w_field = (cap + stored) / cap.sum()
Y_noself = sum(current_parts(Pi, omega, width, share, cap, w_level, w_field))
assert np.max(abs(Y_noself.sum(axis=0))) < 1e-10 * scale
assert np.max(abs(Y_noself.sum(axis=1))) < 1e-10 * scale
self_change = np.max(abs(Y_noself - Y)) / scale
charging = 1 / cap.sum()
correlation = charging / (np.pi * width / 2)
transit = omega * sc.e / sc.hbar * length_A * sc.angstrom / velocity
wire_cap = (2 * np.pi * sc.epsilon_0 * permittivity * length_A * sc.angstrom
            / np.arccosh(height_A / radius_A) / sc.e)


# ---------------- Output ---------------------------------------------------
def show(label, value, unit=""):
    if isinstance(value, (complex, np.complexfloating)):
        text = f"{value.real + 0.0:.4f} {value.imag + 0.0:+.4f}i"
    else:
        text = f"{value:.5g}"
    print(f"{label}: {text} {unit}".rstrip())


def clean(value):
    """Set rounding noise to zero for printing only."""
    return complex(np.round(value, 10))


q = 2 * np.pi                                  # converts to e^2/h
S = "e^2/h"
show("flavours", n_flavour)
show("Gamma_L", widths[0], "eV")
show("Gamma_R", widths[1], "eV")
show("Fermi energy minus level", offset, "eV")
show("hbar omega", omega, "eV")
show("frequency", omega * sc.e / sc.h / 1e9, "GHz")
for name, value in zip("LRg", cap):
    show(f"capacitance C_{name}", value, "e/V")
show("Pi", Pi, "1/eV")
show("frozen u, drive L: particle L", q * bare[0, 0], S)
show("frozen u, drive L: particle R", q * bare[1, 0], S)
show("frozen u, drive L: particle sum", q * bare[:, 0].sum(), S)
show("frozen u, common shift: particle L", q * bare[0].sum(), S)
show("frozen u, common shift: particle R", q * bare[1].sum(), S)
for name, value in zip("LRg", w_self):
    show(f"self-consistent u per potential on {name}", value)
for a, name in enumerate("LR"):
    show(f"screened, drive L: particle {name}", q * particle[a, 0], S)
show("screened, drive L: particle sum", q * particle[:, 0].sum(), S)
for a, name in enumerate("LRg"):
    show(f"screened, drive L: displacement {name}", q * displacement[a, 0], S)
for a, name in enumerate("LRg"):
    show(f"screened, drive L: total {name}", q * Y[a, 0], S)
show("screened, drive L: sum of totals", clean(q * Y[:, 0].sum()), S)
for a, name in enumerate("LRg"):
    show(f"screened, common shift: total {name}", clean(q * Y[a].sum()), S)
show("total L, drive L, converted", Y[0, 0] * q * sc.e**2 / sc.h * 1e6, "uS")
for a, name in enumerate("LRg"):
    show(f"time propagation, drive L: total {name}", q * Y_time[a, 0], S)
show("largest time-propagation deviation / max|Y|", time_error)
show("largest Kubo deviation / largest entry", kubo_error)
show("u = mean of electrodes: conservation defect / max|Y|", defect_mean[0])
show("u = mean of electrodes: invariance defect / max|Y|",
     round(defect_mean[1], 10))
show("gate electrochemical capacitance C_mu", C_mu, "e/V")
show("dc conductance from transmission", n_flavour * transmission, S)
show("rough dot length", length_A, "angstrom")
show("rough gate capacitance of wire over plane, embedded in dielectric",
     wire_cap, "e/V")
show("temperature for estimate", temperature, "K")
show("thermal change of Y / max|Y|", warm_change)
show("level spacing", spacing, "eV")
show("neighbour levels / kept density of states", neighbour)
show("charging energy e^2/C_total", charging, "eV")
show("charging energy / (pi Gamma/2)", correlation)
show("self-repulsion change of Y / max|Y| (relative to imbalance: far larger)",
     self_change)
show("transit phase omega L/v", transit, "rad")
print("all tests passed")
```

Output:

```
flavours: 4
Gamma_L: 0.0012 eV
Gamma_R: 0.0008 eV
Fermi energy minus level: 0.0005 eV
hbar omega: 0.0001 eV
frequency: 24.18 GHz
capacitance C_L: 40 e/V
capacitance C_R: 60 e/V
capacitance C_g: 700 e/V
Pi: 1013.9729 +81.3124i 1/eV
frozen u, drive L: particle L: 3.0887 -0.1370i e^2/h
frozen u, drive L: particle R: -3.0581 -0.2452i e^2/h
frozen u, drive L: particle sum: 0.0307 -0.3823i e^2/h
frozen u, common shift: particle L: 0.0307 -0.3823i e^2/h
frozen u, common shift: particle R: 0.0204 -0.2548i e^2/h
self-consistent u per potential on L: 0.3579 +0.0109i
self-consistent u per potential on R: 0.2570 +0.0064i
self-consistent u per potential on g: 0.3851 -0.0173i
screened, drive L: particle L: 3.0736 -0.0005i e^2/h
screened, drive L: particle R: -3.0682 -0.1542i e^2/h
screened, drive L: particle sum: 0.0055 -0.1548i e^2/h
screened, drive L: displacement L: -0.0003 -0.0161i e^2/h
screened, drive L: displacement R: -0.0004 +0.0135i e^2/h
screened, drive L: displacement g: -0.0048 +0.1574i e^2/h
screened, drive L: total L: 3.0733 -0.0167i e^2/h
screened, drive L: total R: -3.0686 -0.1407i e^2/h
screened, drive L: total g: -0.0048 +0.1574i e^2/h
screened, drive L: sum of totals: 0.0000 +0.0000i e^2/h
screened, common shift: total L: 0.0000 +0.0000i e^2/h
screened, common shift: total R: 0.0000 +0.0000i e^2/h
screened, common shift: total g: 0.0000 +0.0000i e^2/h
total L, drive L, converted: 119.0623 -0.6460i uS
time propagation, drive L: total L: 3.0733 -0.0165i e^2/h
time propagation, drive L: total R: -3.0685 -0.1408i e^2/h
time propagation, drive L: total g: -0.0048 +0.1574i e^2/h
largest time-propagation deviation / max|Y|: 6.7274e-05
largest Kubo deviation / largest entry: 0.010841
u = mean of electrodes: conservation defect / max|Y|: 0.028453
u = mean of electrodes: invariance defect / max|Y|: 0
gate electrochemical capacitance C_mu: 430.4164 +12.0842i e/V
dc conductance from transmission: 3.072 e^2/h
rough dot length: 3000 angstrom
rough gate capacitance of wire over plane, embedded in dielectric: 672.63 e/V
temperature for estimate: 1 K
thermal change of Y / max|Y|: 0.0050561
level spacing: 0.0055142 eV
neighbour levels / kept density of states: 0.13437
charging energy e^2/C_total: 0.00125 eV
charging energy / (pi Gamma/2): 0.39789
self-repulsion change of Y / max|Y| (relative to imbalance: far larger): 0.011423
transit phase omega L/v: 0.056973 rad
all tests passed
```
